# The Chambers relation for the isotropic Harper problem

**Q.** You want to know how the levels of a lattice electron in a magnetic field depend on its Bloch momentum. With a field present, translations no longer commute. What momentum is left?

**A.** Take a square lattice of spacing \(a\), sites \((m,n)\), and hopping amplitude \(-t\) between nearest neighbours, with \(t>0\). Let the flux through one plaquette be \(p/q\) flux quanta \(h/e\), with \(p\) and \(q\) coprime. I neglect spin and interactions. In Landau gauge the hops along \(y\) carry the phase:

\[
(H\psi)_{m,n}=-t\left[\psi_{m+1,n}+\psi_{m-1,n}+e^{2\pi i pm/q}\psi_{m,n+1}+e^{-2\pi i pm/q}\psi_{m,n-1}\right].
\]

The phases of the vertical bonds in neighbouring columns differ by \(2\pi p/q\), which is the phase gathered around one plaquette. Reversing the field changes \(p\) to \(-p\) and nothing below depends on that sign.

The Hamiltonian is unchanged by one step along \(y\) and by \(q\) steps along \(x\), and these two translations commute. So write, with \(x=k_xa\) and \(y=k_ya\) from here on,

\[
\psi_{m,n}=e^{iyn}e^{ixm}u_m,\qquad u_{m+q}=u_m .
\]

Inserting this and dividing by \(e^{iyn}e^{ixm}\) gives \(H=-tM\), where \(M\) is the \(q\times q\) matrix

\[
(Mu)_m=e^{ix}u_{m+1}+e^{-ix}u_{m-1}+2\cos\!\left(y+\frac{2\pi pm}{q}\right)u_m .
\]

This is the Harper problem, and \(D(\varepsilon;x,y)=\det(\varepsilon-M)\) is its characteristic determinant. Its zeros are the levels of \(M\).

**Q.** That matrix treats the two directions quite differently: \(x\) sits in the hops and \(y\) in the diagonal. Why should the determinant be simple in either?

**A.** The difference is a matter of gauge. Define the cyclic shift and the clock matrix by

\[
(Su)_m=u_{m+1},\qquad (Cu)_m=\omega^m u_m,\qquad \omega=e^{2\pi ip/q}.
\]

Then

\[
M=e^{ix}S+e^{-ix}S^\dagger+e^{iy}C+e^{-iy}C^\dagger .
\]

The two matrices commute up to a phase factor. Acting on \(u\), \((SCu)_m=\omega^{m+1}u_{m+1}\), while \((CSu)_m=\omega^m u_{m+1}\). Hence \(SC=\omega CS\), which gives

\[
SCS^\dagger=\omega C,\qquad CSC^\dagger=\omega^{-1}S .
\]

Conjugating the whole matrix therefore moves the momentum:

\[
SM(x,y)S^\dagger=M\!\left(x,y+\tfrac{2\pi p}{q}\right),\qquad
CM(x,y)C^\dagger=M\!\left(x-\tfrac{2\pi p}{q},y\right).
\]

Conjugation by a unitary matrix leaves a determinant unchanged, so \(D\) has period \(2\pi p/q\) in each phase.

**Q.** You need period \(2\pi/q\), not \(2\pi p/q\), to say anything strong.

**A.** Here coprimality enters. There is an integer \(r\) with \(rp=1+sq\) for some integer \(s\). Repeating the shift \(r\) times moves the phase by \(2\pi rp/q=2\pi/q+2\pi s\), and the second part has no effect. So \(D\) has period \(2\pi/q\) in \(x\) and in \(y\) separately.

Physically, a magnetic translation by one lattice step along \(x\) maps a state at \(k_y\) to a state of the same energy at a shifted \(k_y\). The levels therefore repeat \(q\) times as \(k_ya\) runs through \(2\pi\).

**Q.** Periodicity still allows \(\cos(2qx)\), \(\cos(qx)\cos(qy)\), and any number of higher terms. What removes them?

**A.** The size of the matrix. A determinant is linear in each of its \(q\) columns. Each column of \(\varepsilon-M\) is a sum of five columns, taken from \(\varepsilon\), \(-e^{ix}S\), \(-e^{-ix}S^\dagger\), \(-e^{iy}C\) and \(-e^{-iy}C^\dagger\). Expanding all columns gives a sum of determinants in which each column supplies at most one factor \(e^{\pm ix}\) or \(e^{\pm iy}\). So a harmonic \(e^{i(jx+ly)}\) can occur only if

\[
|j|+|l|\le q .
\]

Periodicity requires \(j\) and \(l\) to be multiples of \(q\). The pairs that satisfy both conditions are \((0,0)\), \((\pm q,0)\) and \((0,\pm q)\). The argument also covers \(q=1\) and \(q=2\), where several terms of \(M\) fall on the same matrix element, because it never uses the positions of the elements.

**Q.** Then you have \(A\cos(qx)+B\cos(qy)\) plus a momentum-free part. \(A\) and \(B\) might depend on energy, or differ from each other.

**A.** They can be computed. To reach \(e^{iqx}\), all \(q\) columns must come from \(-e^{ix}S\), so no column is left to supply \(\varepsilon\). The coefficient is

\[
\det(-S)=(-1)^q\det S=(-1)^q(-1)^{q-1}=-1,
\]

because a cyclic permutation of \(q\) objects has sign \((-1)^{q-1}\). Likewise the coefficient of \(e^{iqy}\) is

\[
\det(-C)=(-1)^q\,\omega^{0+1+\dots+(q-1)}=(-1)^q e^{i\pi p(q-1)}=(-1)^q(-1)^{p(q-1)} .
\]

If \(q\) is odd, \(q-1\) is even and the result is \(-1\). If \(q\) is even, \(p\) must be odd, so \(p(q-1)\) is odd and the result is again \(-1\). For real \(\varepsilon\) the determinant of a Hermitian matrix is real, so the harmonics with \(-q\) have the same coefficients. Adding each pair gives

\[
\boxed{\;\det(\varepsilon-M)=P(\varepsilon)-2\left[\cos(qk_xa)+\cos(qk_ya)\right]\;}
\]

where \(P\) is a polynomial of degree \(q\) with leading coefficient 1 and no dependence on momentum. This is the Chambers relation.

Its meaning can be read from the expansion: the determinant senses the Bloch phase only through products of \(q\) hops that all go in the same direction. The contributions to every other momentum-dependent harmonic sum to zero.

**Q.** Where did you use isotropy?

**A.** In the equal weights. If the hopping is \(t_x\) along \(x\) and \(t_y\) along \(y\), in a common energy unit, each of the \(q\) columns carries a factor \(t_x\) or \(t_y\), and the momentum part becomes

\[
-2t_x^q\cos(qx)-2t_y^q\cos(qy).
\]

The harmonics are the same, but the plain sum of cosines no longer fixes the levels.

I tested the Fourier content numerically at \(\varepsilon=0.7\) for all 18 reduced fractions with \(0<p/q\le1\) and \(q\le7\), with hoppings \((1,1)\) and \((1.3,0.6)\). The largest error of any coefficient was \(3\times10^{-14}\).

**Q.** You defined \(H=-tM\), but the relation is for \(M\). Does the sign matter?

**A.** It does for odd \(q\). Shifting both phases by \(\pi\) reverses every term, so \(M(x+\pi,y+\pi)=-M(x,y)\). Write \(\Sigma=\cos(qx)+\cos(qy)\), which becomes \((-1)^q\Sigma\) under the shift. Then

\[
\begin{aligned}
D(-\varepsilon;x,y)&=(-1)^q\det(\varepsilon+M(x,y))\\
&=(-1)^qD(\varepsilon;x+\pi,y+\pi)\\
&=(-1)^qP(\varepsilon)-2\Sigma .
\end{aligned}
\]

The left side is also \(P(-\varepsilon)-2\Sigma\), so \(P(-\varepsilon)=(-1)^qP(\varepsilon)\). For the Hamiltonian,

\[
\begin{aligned}
\det(E-H)&=\det(E+tM)=(-t)^q\det(-E/t-M)\\
&=(-t)^q\left[P(-E/t)-2\Sigma\right]\\
&=t^q\left[P(E/t)-2(-1)^q\Sigma\right].
\end{aligned}
\]

As a test of this sign, a periodic lattice of \(9\times5\) sites at flux \(1/3\) was diagonalized directly in real space. Its levels agree with the roots of this formula at the allowed momenta to \(4\times10^{-15}\,t\).

**Q.** A relation with an unknown \(P\) is of limited use.

**A.** \(P\) follows from one determinant. At \(x=0\), \(y=\pi/q\) the cosines are \(1\) and \(-1\), so

\[
P(\varepsilon)=\det\!\left[\varepsilon-M(0,\pi/q)\right].
\]

For \(p/q=1/3\) the diagonal of \(M\) is \(2\cos(\pi/3)=1\), \(2\cos\pi=-2\), \(2\cos(5\pi/3)=1\), and all off-diagonal elements are 1. Hence

\[
\begin{aligned}
P(\varepsilon)&=\det\begin{pmatrix}\varepsilon-1&-1&-1\\-1&\varepsilon+2&-1\\-1&-1&\varepsilon-1\end{pmatrix}\\
&=(\varepsilon-1)^2(\varepsilon+2)-2-\left[(\varepsilon-1)+(\varepsilon+2)+(\varepsilon-1)\right]\\
&=(\varepsilon^3-3\varepsilon+2)-2-3\varepsilon=\varepsilon^3-6\varepsilon .
\end{aligned}
\]

Two momenta show the relation at work. Take \((x,y)=(0.4,1.1)\) and \((0.5,y_2)\), with \(y_2\) chosen so that both have the same sum \(\Sigma=-0.625122\) for \(q=3\); rounded to four digits, \(y_2=0.7801\). At \(\varepsilon=1\) the formula gives \(-5+2(0.625122)=-3.749756\), and direct evaluation gives this value at both.

**Q.** Check the limits I know.

**A.** For \(q=1\) the lattice sees whole flux quanta, \(P=\varepsilon\), and \(\varepsilon=2\cos x+2\cos y\), the zero-field band. For \(p/q=1/2\), \(P=\varepsilon^2-4\), so

\[
\varepsilon^2=4+2\cos2x+2\cos2y=4\cos^2x+4\cos^2y .
\]

The two bands meet wherever \(\cos x=\cos y=0\), for example at \(x=y=\pi/2\). With small deviations \(\delta_x,\delta_y\) from that point, \(\varepsilon\approx\pm2\sqrt{\delta_x^2+\delta_y^2}\), a cone.

**Q.** What does the relation say about the bands in general?

**A.** As the momentum varies, \(2\Sigma\) covers the interval from \(-4\) to \(4\). The spectrum of \(M\) is therefore the set of energies with

\[
-4\le P(\varepsilon)\le4 .
\]

Because \(M\) is Hermitian, \(P(\varepsilon)=c\) has \(q\) real roots, counted with multiplicity, for every \(c\) in this interval. Suppose \(P\) had a local maximum or minimum with \(|P|<4\). Moving \(c\) slightly past that value would turn the two roots there into a complex pair, which is impossible. So \(|P|\ge4\) at each turning point, and \(P\) crosses the strip \(q\) times. Each crossing is one subband. Neighbouring subbands touch where a turning point has \(|P|=4\), as at \(\varepsilon=0\) for \(q=2\).

For flux \(1/3\) the edges follow from

\[
\begin{aligned}
\varepsilon^3-6\varepsilon+4&=(\varepsilon-2)(\varepsilon^2+2\varepsilon-2)=0,\\
\varepsilon^3-6\varepsilon-4&=(\varepsilon+2)(\varepsilon^2-2\varepsilon-2)=0 .
\end{aligned}
\]

The roots are \(2,\,-1\pm\sqrt3\) and \(-2,\,1\pm\sqrt3\). The subbands are \([-2.732,-2]\), \([-0.732,0.732]\) and \([2,2.732]\).

**Q.** Show me where it breaks. First, why insist on a reduced fraction?

**A.** Write flux \(1/2\) as \(2/4\) and use a four-column cell. The potential still repeats after two columns, so the states split into \(u_{m+2}=u_m\) and \(u_{m+2}=-u_m\). The second set is the two-column problem with \(x\) replaced by \(x+\pi/2\). The \(4\times4\) determinant is the product

\[
\begin{aligned}
&\left[\varepsilon^2-4-2\cos2x-2\cos2y\right]\left[\varepsilon^2-4+2\cos2x-2\cos2y\right]\\
&\qquad=(\varepsilon^2-4-2\cos2y)^2-4\cos^22x .
\end{aligned}
\]

It contains \(-4(\varepsilon^2-4)\cos2y\), whereas the relation with \(q=4\) would allow no harmonic below \(\cos4y\). At \(\varepsilon=0.7\) the coefficient of \(e^{2iy}\) is \(-2(0.49-4)=7.02\), as found numerically.

**Q.** And hops beyond nearest neighbours?

**A.** A diagonal hop supplies \(e^{i(x+y)}\) from a single column, so the bound \(|j|+|l|\le q\) is lost and \(\cos(qx)\cos(qy)\) can enter. For diagonal hopping \(0.5\) at flux \(1/3\), in units of the nearest-neighbour hopping, the coefficient of \(e^{i(3x+3y)}\) has magnitude \(0.5^3=0.125\), again as found numerically.

**Q.** Real crystals have such hops. Give me an example with units, and tell me what the model misses.

**A.** In an atomic lattice a third of a flux quantum per cell needs an enormous field, so take an artificial lattice: a GaAs quantum well with a square modulation

\[
V=\frac{V_0}{2}\left[\cos\frac{2\pi X}{a}+\cos\frac{2\pi Y}{a}\right],\qquad a=40\ \text{nm},\quad V_0=18\ \text{meV},
\]

where \(X,Y\) are positions, and with effective mass \(0.067\) electron masses. These are rough values. At zero field the potential separates, and the lowest band along one direction has the form \(E_0-2t\cos ka+2t_2\cos2ka+\dots\) with \(t=0.223\) meV and \(t_2=0.011\) meV. The bottom of the next miniband lies 7.9 meV above the top of the lowest one.

The field for flux \(1/3\) is

\[
B=\frac{1}{3}\,\frac{h}{ea^2}=0.862\ \text{T}.
\]

Multiplying the edges by \(t\), the Harper subbands lie at \([-0.609,-0.446]\), \([-0.163,0.163]\) and \([0.446,0.609]\) meV from the centre. The gaps between them are \((2-0.732)\times0.223=0.283\) meV.

To see what is missed, the Schrödinger equation with this potential and field was solved in a basis of Landau levels, which brings in higher minibands, longer hops and the effect of the field on the orbitals. One Landau level holds \(1/3\) state per cell, so the lowest miniband corresponds to the three lowest levels at each momentum. On an \(8\times8\) grid of momenta, and measured from their mean, they span \([-0.572,-0.464]\), \([-0.145,0.176]\) and \([0.387,0.619]\) meV.

**Q.** So the gaps are no longer equal.

**A.** They are 0.32 and 0.21 meV. The largest edge error of the Harper model is 0.059 meV, or 21% of its gap. The equality came from \(M(x+\pi,y+\pi)=-M(x,y)\), and a hop of two steps keeps its sign under that shift, so \(t_2\) breaks the symmetry. A diagonal hop keeps its sign too. Adding \(t_2\) to the Harper matrix lowers the largest error to 0.037 meV, but gives gaps of 0.30 and 0.27 meV, only about a quarter of the difference. The potential is separable, so diagonal hops vanish at zero field, but the field can induce them. A fit that keeps \(t_2\) and frees \(t\) and a diagonal amplitude gives \(t=0.216\) meV and a diagonal amplitude of \(-0.009\) meV, the same sign as the nearest-neighbour amplitude \(-t\). It matches the continuum levels at the fitted momenta to 0.008 meV, against 0.026 meV without the diagonal hop.

**Q.** Then the Chambers relation itself must be off by a similar amount.

**A.** The calculation says otherwise. The phase pairs \((qx,qy)=(0,\pi)\) and \((\pi/2,\pi/2)\) both have \(\Sigma=0\), and the three continuum levels at these two points agree within the printed resolution of 0.0001 meV.

The column argument explains how small the violation by \(t_2\) is. The new terms are \(t_2(e^{2ix}S^2+e^{2iy}C^2)\) and their conjugates. They respect the period \(2\pi/q\), so for \(q=3\) the new harmonics must have \(|j|+|l|=6\). That takes two steps from each of the three columns, hence three factors \(t_2\). Since each exponent is then even, \((3,3)\) is excluded and \((\pm6,0)\), \((0,\pm6)\) remain, with coefficient \(\det(-t_2S^2)=\det(-t_2C^2)=-t_2^3\). The new part of \(\det(E-H)\) is

\[
-2t_2^3\left[\cos6x+\cos6y\right].
\]

The coefficients of \(\cos3x\) and \(\cos3y\) may now depend on energy, but they stay equal. In the basis of eigenvectors of \(S\), with components \(\omega^{km}\), \(S\) becomes \(C\) and \(C\) becomes \(S^\dagger\), so \(D(x,y)=D(-y,x)\).

Between the two points the bracket changes from \(2\) to \(-2\), so the determinant changes by \(8t_2^3\approx1.1\times10^{-5}\ \text{meV}^3\). To leading order the slope of the determinant at a level is that of \(E^3-6t^2E\), whose smallest magnitude at its three roots is \(6t^2\approx0.30\ \text{meV}^2\). The levels move by at most about \(4\times10^{-5}\) meV, below the printed resolution. Thus \(t_2\) shifts the band edges at first order, but breaks the dependence on \(\Sigma\) at third order. That estimate covers \(t_2\) alone; for the full continuum problem the evidence is this one pair of momenta.

**Q.** Would a device show these three subbands?

**A.** Not on the strength of this calculation. The full width at half maximum of the Fermi step's derivative is 0.030 meV at 0.1 K and reaches the Harper gap at 0.93 K, so the gaps call for temperatures well below 1 K. A mobility of \(10^6\ \text{cm}^2/\text{Vs}\), which is high for a patterned well, and more so at the densities needed here (one subband of one spin holds \(1/(3a^2)=2\times10^{10}\ \text{cm}^{-2}\), the whole lowest miniband \(1.25\times10^{11}\ \text{cm}^{-2}\)), gives \(\hbar/\tau=0.017\) meV from the transport time; smooth disorder can broaden levels more than this. The modulation must also be very uniform: raising \(V_0\) by 3% lowers the level of a site by about 0.30 meV, more than the Harper gap. Zeeman splitting is 0.022 meV. The assumption of independent electrons is also doubtful: the unscreened Coulomb energy at one period is 2.8 meV, ten times the gap, and the unscreened repulsion of two electrons on one site is about 10 to 14 meV for well widths from 30 nm down to zero, more than the 7.9 meV gap to the next miniband. Interactions could therefore rearrange the filled subbands altogether and mix in higher minibands. The 40 nm period is also short for a lithographic lattice. At 100 nm, with \(V_0\) reduced in proportion to \(1/a^2\), both the field and \(t\) fall by \((100/40)^2=6.25\), to 0.14 T and 0.036 meV, which makes the thermal demand stricter. The energies above describe one electron in a clean lattice; the numerical output lists them with the neglected terms.

## Computed results

```
Reduced fractions tested: 18
Largest error of any Fourier coefficient: 3.3e-14
Real-space lattice, largest level error (units of t): 4.0e-15
Diagonal hopping 0.5, flux 1/3: (q,q) harmonic 0.1250
Unreduced 2/4, eps = 0.7: (0,2) harmonic 7.0200
P coefficients, flux 1/2, highest power first: 1.0000 0.0000 -4.0000
P coefficients, flux 1/3, highest power first: 1.0000 -0.0000 -6.0000 -0.0000
P coefficients, flux 1/4, highest power first: 1.0000 -0.0000 -8.0000 -0.0000 4.0000
P coefficients, flux 1/5, highest power first: 1.0000 0.0000 -10.0000 0.0000 11.9098 -0.0000
P coefficients, flux 2/5, highest power first: 1.0000 -0.0000 -10.0000 -0.0000 23.0902 0.0000
Momentum 1 (kx a, ky a) in rad: 0.4000 1.1000
Momentum 2 (kx a, ky a) in rad: 0.5000 0.7801
Common cosine sum, flux 1/3: -0.625122
det(1 - M) at momentum 1 and 2: -3.749756 -3.749756
Superlattice period: 40 nm
Modulation depth per direction: 18 meV
Effective mass: 0.067 electron masses
Hopping t: 0.2229 meV
Second-neighbour coefficient: 0.0110 meV
Gap to next miniband, zero field: 7.881 meV
Field for flux 1/3: 0.8616 T
Magnetic length: 27.64 nm
Cyclotron energy: 1.489 meV
Subband edges, units of t: -2.7321 -2.0000 -0.7321 0.7321 2.0000 2.7321
Subband edges, Harper, meV from centre: -0.6090 -0.4458 -0.1632 0.1632 0.4458 0.6090
Gap between subbands, Harper: 0.2826 meV
Subband edges, continuum, meV from mean: -0.5722 -0.4643 -0.1445 0.1756 0.3866 0.6189
Lower and upper gap, continuum, meV: 0.3199 0.2109
Largest edge error of Harper model: 0.0593 meV
Same with second neighbours added: 0.0372 meV
Uniform shift, continuum minus model: 0.0229 meV
Level difference at equal cosine sum, continuum: 0.0000 meV
Basis convergence of continuum levels: 6.4e-10 meV
g factor magnitude: 0.44; Zeeman splitting: 0.0219 meV
Temperature: 0.1 K; thermal width: 0.0304 meV
Temperature at which thermal width equals gap: 0.930 K
Mobility: 1.0e+06 cm2/Vs; hbar/tau: 0.0173 meV
Relative permittivity: 12.9; Coulomb energy at one period: 2.791 meV
```
